# Square-root-of-time tracer motion on a chain with finite vacancy density: a numerical check

```python
# Result under test: on an infinite chain with vacancy fraction v (0<v<1), a tagged
# particle that cannot pass its neighbours has, at long times,
#     <X^2> = a^2 * v/(1-v) * 2*sqrt(G*t/pi),
# so its ordinary diffusion coefficient is zero.
# a: site spacing; G: hop rate to each vacant neighbour; c = 1-v: occupied fraction;
# Q: net number of particles that crossed one bond; Y: free walk with rate G each way.
# Tests use a = 1 and G = 1, so that time means G*t.
import itertools
import numpy as np
from scipy import constants, sparse
from scipy.optimize import brentq
from scipy.sparse.linalg import expm_multiply
from scipy.special import i0e, i1e, ive


def mean_abs_walk(tau):
    return 2 * tau * (i0e(2 * tau) + i1e(2 * tau))


def msd_law(v, tau):
    return v / (1 - v) * 2 * np.sqrt(tau / np.pi)


def second_moment(gen, signed, squared, start, time):
    """Second moment of a counted quantity from the full master equation."""
    size = len(start)
    block = sparse.bmat([[gen, None, None], [signed, gen, None],
                         [squared, 2 * signed, gen]], format="csr")
    vec = np.concatenate([start, np.zeros(2 * size)])
    return expm_multiply(time * block, vec)[2 * size:].sum()


# --- Free walk: explicit sum against closed form and long-time form
tau_walk = 2000.0
n = np.arange(0, 901)
prob = ive(n, 2 * tau_walk)
abs_sum = 2 * np.sum(n * prob)
assert abs(abs_sum / mean_abs_walk(tau_walk) - 1) < 1e-9
assert abs(abs_sum / (2 * np.sqrt(tau_walk / np.pi)) - 1) < 1e-3
tail = np.cumsum(prob[::-1])[::-1]
fixed_start_share = 1 - 2 * np.sum(tail[1:] ** 2) / abs_sum
assert abs(fixed_start_share - 1 / np.sqrt(2)) < 1e-3

# --- Current variance: all configurations of a ring, at a time too short for
# wrapping round it to matter
sites, v_test, t_test = 10, 0.3, 1.0
states = np.arange(2 ** sites)
gen = sparse.csr_matrix((states.size, states.size))
for left in range(sites):
    right = (left + 1) % sites
    bit_l, bit_r = (states >> left) & 1, (states >> right) & 1
    src = states[bit_l != bit_r]
    dst = src ^ ((1 << left) | (1 << right))
    hop = sparse.csr_matrix((np.ones(src.size), (dst, src)), shape=gen.shape)
    gen = gen + hop - sparse.diags((bit_l != bit_r).astype(float))
    if left == 0:
        signs = (bit_l - bit_r)[src].astype(float)
        squared = hop
        signed = sparse.csr_matrix((signs, (dst, src)), shape=gen.shape)
filled = sum((states >> k) & 1 for k in range(sites))
start = (1 - v_test) ** filled * v_test ** (sites - filled)
q2_master = second_moment(gen, signed, squared, start, t_test)
q2_formula = v_test * (1 - v_test) * mean_abs_walk(t_test)
assert abs(q2_master - q2_formula) < 1e-6

# --- Counting relation and effect of fixing one occupied site, path by path
rng = np.random.default_rng(7)
origin, length = 20, 41
for run in range(200):
    occ = (rng.random(length) < 0.6).astype(int).tolist()
    occ[origin] = 1
    twin = occ.copy()
    twin[origin] = 0
    tracer, crossed, crossed_twin = origin, 0, 0
    for b in rng.integers(length - 1, size=400).tolist():
        if b == origin:
            crossed += occ[b] - occ[b + 1]
            crossed_twin += twin[b] - twin[b + 1]
        if tracer == b and occ[b + 1] == 0:
            tracer = b + 1
        elif tracer == b + 1 and occ[b] == 0:
            tracer = b
        occ[b], occ[b + 1] = occ[b + 1], occ[b]
        twin[b], twin[b + 1] = twin[b + 1], twin[b]
    if tracer > origin:
        counted = sum(occ[origin + 1:tracer + 1])
    else:
        counted = -sum(occ[tracer + 1:origin + 1])
    assert counted == crossed
    assert abs(crossed - crossed_twin) <= 1


# --- Tagged particle on a ring, seen from the tagged particle
def ring_tracer(num_sites, num_part, swap_rate=0.0):
    configs = []
    for chosen in itertools.combinations(range(num_sites - 1), num_part - 1):
        configs.append(tuple(int(k in chosen) for k in range(num_sites - 1)))
    index = {cfg: k for k, cfg in enumerate(configs)}
    size = len(configs)
    gen_m, sign_m, sq_m = (np.zeros((size, size)) for _ in range(3))
    for cfg, s in index.items():
        for k in range(num_sites - 2):
            if cfg[k] != cfg[k + 1]:
                new = list(cfg)
                new[k], new[k + 1] = new[k + 1], new[k]
                gen_m[index[tuple(new)], s] += 1
                gen_m[s, s] -= 1
        for step, new, ahead in ((1, cfg[1:] + cfg[:1], cfg[0]),
                                 (-1, cfg[-1:] + cfg[:-1], cfg[-1])):
            rate = swap_rate if ahead else 1.0
            target = index[new]
            gen_m[target, s] += rate
            gen_m[s, s] -= rate
            sign_m[target, s] += step * rate
            sq_m[target, s] += rate
    return gen_m, sign_m, sq_m


def ring_diffusion(num_sites, num_part, swap_rate=0.0):
    gen_m, sign_m, sq_m = ring_tracer(num_sites, num_part, swap_rate)
    uniform = np.full(len(gen_m), 1 / len(gen_m))
    drift = sign_m.sum(axis=0)
    memory = drift @ np.linalg.pinv(-gen_m) @ (sign_m @ uniform)
    return 0.5 * (sq_m @ uniform).sum() + memory


ring_rows = []
for num_sites in (6, 8, 10):
    num_part = num_sites // 2
    d_direct = ring_diffusion(num_sites, num_part)
    d_formula = (num_sites - num_part) / ((num_sites - 1) * num_part)
    assert abs(d_direct - d_formula) < 1e-9
    ring_rows.append((num_sites, num_part, d_direct))

gen_m, sign_m, sq_m = ring_tracer(10, 5)
size = len(gen_m)
assert np.allclose(gen_m, gen_m.T)
t_ring = 2.0
msd_master = second_moment(sparse.csr_matrix(gen_m), sparse.csr_matrix(sign_m),
                           sparse.csr_matrix(sq_m), np.full(size, 1 / size), t_ring)
lam, vecs = np.linalg.eigh(gen_m)
weight = (vecs.T @ sign_m.sum(axis=0)) ** 2 / size
keep = lam < -1e-9
lam, weight = lam[keep], weight[keep]
memory_term = np.sum(weight * (np.exp(lam * t_ring) - 1 - lam * t_ring) / lam ** 2)
uncorrelated = 2 * (5 / 9) * t_ring
assert abs(msd_master - (uncorrelated - 2 * memory_term)) < 1e-8

# Slow exchange of neighbouring particles: first-order gain in diffusion
small_swap = 1e-5
gain = (ring_diffusion(10, 5, small_swap) - ring_diffusion(10, 5)) / small_swap
gain_formula = (4 / 9) * (10 / 5) ** 2
assert abs(gain / gain_formula - 1) < 1e-3

# --- Simulation of many rings; the number of bond events is fixed at its mean
ring, replicas, t_early, t_late = 120, 4000, 25, 100
v_sim = np.where(np.arange(replicas) < replicas // 2, 0.3, 0.5)
occ = (rng.random((replicas, ring)) > v_sim[:, None]).astype(np.int64)
number = occ.sum(axis=1)
occ = occ.ravel()
disp = np.zeros(occ.size, dtype=np.int64)
base = np.arange(replicas) * ring
sums = {}
for event in range(1, ring * t_late + 1):
    bond = rng.integers(ring, size=replicas)
    i = base + bond
    j = base + (bond + 1) % ring
    occ_i = occ[i]
    move = occ_i != occ[j]
    i, j, occ_i = i[move], j[move], occ_i[move]
    disp_i, disp_j = disp[i], disp[j]
    disp[j] = (disp_i + 1) * occ_i
    disp[i] = (disp_j - 1) * (1 - occ_i)
    occ[i] = 1 - occ_i
    occ[j] = occ_i
    if event in (ring * t_early, ring * t_late):
        sums[event // ring] = (disp.reshape(replicas, ring) ** 2).sum(axis=1)
sim_rows = []
for v in (0.3, 0.5):
    pick = v_sim == v
    early = sums[t_early][pick].sum() / number[pick].sum()
    late = sums[t_late][pick].sum() / number[pick].sum()
    growth = late - early
    law_growth = msd_law(v, t_late) - msd_law(v, t_early)
    scatter = (sums[t_late] - sums[t_early])[pick] - growth * number[pick]
    error = scatter.std() / number[pick].mean() / np.sqrt(pick.sum()) / law_growth
    ratio = growth / law_growth
    # 4 standard errors, plus 3 percent for corrections of relative order 1/(G t)
    assert abs(ratio - 1) < 4 * error + 0.03
    sim_rows.append((v, early, late, ratio, error))

# --- Worked example: illustrative values, assumed for activated hopping between sites
# in a narrow channel; they do not describe a particular material
a_nm, hop_rate, v, temp, channel_um = 0.5, 1e10, 0.3, 300.0, 50.0
c = 1 - v
kt_ev = constants.k * temp / constants.e
times = np.array([1e-6, 1e-5, 1e-4, 1e-3])
msd = a_nm ** 2 * msd_law(v, hop_rate * times)
free = 2 * hop_rate * v * a_nm ** 2 * times
factor = msd / free
assert np.allclose(factor, 1 / (c * np.sqrt(np.pi * hop_rate * times)))
d_apparent = msd / (4 * times) * 1e-14
t_end = times[-1]
reach_um = a_nm * np.sqrt(2 * hop_rate * t_end) * 1e-3
num_sites = channel_um * 1e3 / a_nm
t_cross = num_sites ** 2 / (np.pi * hop_rate)
d_ring = hop_rate * v / (c * num_sites)
assert abs(2 * d_ring * t_cross / msd_law(v, hop_rate * t_cross) - 1) < 1e-9
attempt, pass_barrier = 1e12, 0.6
pass_rate = attempt * np.exp(-pass_barrier / kt_ev)
pass_msd = 2 * pass_rate * t_end * a_nm ** 2 / c
critical_rate = v * np.sqrt(hop_rate / (np.pi * t_end))
critical_barrier = kt_ev * np.log(attempt / critical_rate)
assert abs(2 * critical_rate * t_end * a_nm ** 2 / c / msd[-1] - 1) < 1e-9

# Neighbour attraction: density fluctuations from the transfer matrix
attraction = 0.010
boltz = np.exp(attraction / kt_ev)


def log_eigenvalue(mu):
    z = np.exp(mu)
    return np.log(np.linalg.eigvalsh([[1, np.sqrt(z)], [np.sqrt(z), z * boltz]])[-1])


h = 1e-3
mu_c = brentq(lambda m: (log_eigenvalue(m + h) - log_eigenvalue(m - h)) / (2 * h) - c,
              -10, 10)
fluct = (log_eigenvalue(mu_c + h) - 2 * log_eigenvalue(mu_c)
         + log_eigenvalue(mu_c - h)) / h ** 2
fluct_ratio = fluct / (c * v)
assert abs(fluct_ratio - np.sqrt(1 + 4 * c * v * (boltz - 1))) < 1e-4

print("TESTS (a = 1, G = 1)")
print(f"<Q^2>, v=0.3, Gt=1: master eq. {q2_master:.7f}, formula {q2_formula:.7f}")
print(f"<|Y|> at Gt=2000: sum {abs_sum:.4f}, 2sqrt(Gt/pi) "
      f"{2 * np.sqrt(tau_walk / np.pi):.4f} sites")
print(f"fixed-start share of variance: {fixed_start_share:.5f}")
for row in ring_rows:
    print(f"ring N={row[0]}, n={row[1]}: D = {row[2]:.6f} G a^2")
print(f"ring N=10, n=5, Gt=2: uncorrelated MSD {uncorrelated:.5f} a^2")
print(f"  memory reduction {2 * memory_term:.5f}, true MSD {msd_master:.5f} a^2")
print(f"exchange gain dD/dg: direct {gain:.5f}, formula {gain_formula:.5f} a^2")
print(f"simulation: {replicas // 2} rings of {ring} sites per vacancy fraction")
for row in sim_rows:
    print(f"v={row[0]}: MSD(Gt=25) {row[1]:.3f}, MSD(Gt=100) {row[2]:.3f} a^2")
    print(f"  law: {msd_law(row[0], 25):.3f}, {msd_law(row[0], 100):.3f} a^2")
    print(f"  growth/law {row[3]:.3f}, standard error {row[4]:.3f}")
print("EXAMPLE (rough, round parameters)")
print(f"a = {a_nm} nm, G = {hop_rate:.1e} 1/s, v = {v}, T = {temp:.0f} K")
print(f"channel length = {channel_um:.0f} um = {num_sites:.0f} sites")
print(f"collective D = G a^2 = {hop_rate * a_nm ** 2 * 1e-14:.2e} cm^2/s")
print(f"uncorrelated tracer D = {hop_rate * v * a_nm ** 2 * 1e-14:.2e} cm^2/s")
for k, t in enumerate(times):
    print(f"t={t:.0e} s: MSD {msd[k]:.2f} nm^2, rms {np.sqrt(msd[k]):.2f} nm")
    print(f"  f {factor[k]:.3e}, apparent D (half slope) {d_apparent[k]:.3e} cm^2/s")
print(f"uncorrelated MSD at 1 ms = {free[-1]:.3e} nm^2")
print(f"hops made in 1 ms = {2 * hop_rate * v * t_end:.2e}")
print("NEGLECTED EFFECTS at 1 ms")
print(f"density-spread reach {reach_um:.2f} um, half channel {channel_um / 2:.0f} um")
print(f"ring-estimate crossover time = {t_cross:.3f} s")
print(f"kT = {kt_ev:.5f} eV, assumed attempt rate = {attempt:.0e} 1/s")
print(f"assumed passing barrier {pass_barrier} eV: rate {pass_rate:.1f} 1/s")
print(f"passing adds {pass_msd:.4f} nm^2, fraction {pass_msd / msd[-1]:.2e}")
print(f"passing equals file motion at rate {critical_rate:.3e} 1/s")
print(f"  that is, at barrier {critical_barrier:.3f} eV")
print(f"assumed attraction {attraction * 1e3:.0f} meV: fluctuations x {fluct_ratio:.3f}")
print(f"  MSD x {np.sqrt(fluct_ratio):.3f} (estimate, mobility held fixed)")
print("all assertions hold")
```

It prints:

```
TESTS (a = 1, G = 1)
<Q^2>, v=0.3, Gt=1: master eq. 0.2199866, formula 0.2199866
<|Y|> at Gt=2000: sum 50.4611, 2sqrt(Gt/pi) 50.4627 sites
fixed-start share of variance: 0.70712
ring N=6, n=3: D = 0.200000 G a^2
ring N=8, n=4: D = 0.142857 G a^2
ring N=10, n=5: D = 0.111111 G a^2
ring N=10, n=5, Gt=2: uncorrelated MSD 2.22222 a^2
  memory reduction 0.91726, true MSD 1.30496 a^2
exchange gain dD/dg: direct 1.77776, formula 1.77778 a^2
simulation: 2000 rings of 120 sites per vacancy fraction
v=0.3: MSD(Gt=25) 2.358, MSD(Gt=100) 4.894 a^2
  law: 2.418, 4.836 a^2
  growth/law 1.049, standard error 0.020
v=0.5: MSD(Gt=25) 5.420, MSD(Gt=100) 11.079 a^2
  law: 5.642, 11.284 a^2
  growth/law 1.003, standard error 0.018
EXAMPLE (rough, round parameters)
a = 0.5 nm, G = 1.0e+10 1/s, v = 0.3, T = 300 K
channel length = 50 um = 100000 sites
collective D = G a^2 = 2.50e-05 cm^2/s
uncorrelated tracer D = 7.50e-06 cm^2/s
t=1e-06 s: MSD 12.09 nm^2, rms 3.48 nm
  f 8.060e-03, apparent D (half slope) 3.022e-08 cm^2/s
t=1e-05 s: MSD 38.23 nm^2, rms 6.18 nm
  f 2.549e-03, apparent D (half slope) 9.558e-09 cm^2/s
t=1e-04 s: MSD 120.90 nm^2, rms 11.00 nm
  f 8.060e-04, apparent D (half slope) 3.022e-09 cm^2/s
t=1e-03 s: MSD 382.31 nm^2, rms 19.55 nm
  f 2.549e-04, apparent D (half slope) 9.558e-10 cm^2/s
uncorrelated MSD at 1 ms = 1.500e+06 nm^2
hops made in 1 ms = 6.00e+06
NEGLECTED EFFECTS at 1 ms
density-spread reach 2.24 um, half channel 25 um
ring-estimate crossover time = 0.318 s
kT = 0.02585 eV, assumed attempt rate = 1e+12 1/s
assumed passing barrier 0.6 eV: rate 83.3 1/s
passing adds 0.0595 nm^2, fraction 1.56e-04
passing equals file motion at rate 5.352e+05 1/s
  that is, at barrier 0.373 eV
assumed attraction 10 meV: fluctuations x 1.182
  MSD x 1.087 (estimate, mobility held fixed)
all assertions hold
```
